**Thermal relaxation of a 5 nm filament between cold contacts**

The program tests the relaxation time $\tau=L^2/(\pi^2D)$ and the midpoint delay $5L^2/(48D)$, where $L$ is the filament length and $D$ its thermal diffusivity. It asserts that the decay times, with ideal contacts, with one insulated end and with interface conductance $h$, agree with eigenvalues of a finite-volume heat equation. Time marching tests the step response, the ramp delay and the integrated shortfall. A two-dimensional axisymmetric solution tests the Bessel-function sum for sideways heat spreading. Further assertions cover the Cattaneo decay rate and the warming of the electrode. The output gives $\tau=2.53$ ps for ideal contacts and 23 ps with a rough interface conductance for SiO₂. With interfaces and side spreading together, the delay on the axis is 7.8 ps, or 0.8% of a 1 ns pulse and 8% of a 100 ps edge.

## Verification by program

```python
"""Thermal relaxation of a short filament between two cold contacts.

Result under test: the slowest decay time is tau = L^2/(pi^2 D), and the
midpoint temperature follows slowly varying power with delay 5 L^2/(48 D).
L: length, D: diffusivity, C: heat capacity per volume, k = D C: conductivity,
h: interface conductance per area, a: filament radius, q: heating per volume.
The program also sizes interface resistance, sideways heat spreading,
finite phonon flight time, electrode warming and electronic heat conduction.
All internal quantities are in SI units unless a name says otherwise.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import splu
from scipy.special import k1

# Rough typical values for a filament in SiO2 and for its metal electrodes.
L = 5e-9
D = 1e-6
C = 1.7e6
k = D * C
a = 2.5e-9
h = 2e8
voltage = 1.0
current = 1e-6
pulse = 1e-9
edge = 1e-10
sound_speed = 4000.0
k_metal = 50.0
D_metal = 2e-5
temperature = 300.0
ps = 1e-12
area = np.pi * a**2
power = voltage * current
q = power / (area * L)


def close(value, expected, relative):
    assert abs(value - expected) <= relative * abs(expected), (value, expected)


def end_conductance(h_end, dx):
    """Conductance per area from the last cell centre to the contact."""
    if h_end == 0:
        return 0.0
    return 1 / (1 / h_end + dx / (2 * k))


def chain(n, h_left, h_right):
    """Finite-volume relaxation matrix of the filament, in 1/s."""
    dx = L / n
    g = k / dx
    matrix = np.zeros((n, n))
    for i in range(n - 1):
        matrix[i, i] += g
        matrix[i + 1, i + 1] += g
        matrix[i, i + 1] -= g
        matrix[i + 1, i] -= g
    matrix[0, 0] += end_conductance(h_left, dx)
    matrix[-1, -1] += end_conductance(h_right, dx)
    return matrix / (C * dx)


def slowest_time(matrix):
    return 1 / np.linalg.eigvalsh(matrix)[0]


def interface_root(h_end, m=0):
    """Root m of x tan(x) = h L/(2 k) for even axial modes."""
    if np.isinf(h_end):
        return (m + 0.5) * np.pi
    b = h_end * L / (2 * k)
    return brentq(lambda x: x * np.sin(x) - b * np.cos(x),
                  m * np.pi, (m + 0.5) * np.pi)


def interface_time(h_end):
    return L**2 / (4 * D * interface_root(h_end)**2)


# Decay times: formulas against eigenvalues of the discretized equation.
n = 101
ideal = chain(n, np.inf, np.inf)
with_interfaces = chain(n, h, h)
tau = L**2 / (np.pi**2 * D)
tau_h = interface_time(h)
tau_half_h = interface_time(h / 2)
close(slowest_time(ideal), tau, 1e-3)
close(slowest_time(chain(n, np.inf, 0)), 4 * tau, 1e-3)
close(slowest_time(with_interfaces), tau_h, 1e-3)
close(slowest_time(chain(n, h / 2, h / 2)), tau_half_h, 1e-3)

# Steady one-dimensional midpoint rises.
middle = n // 2
source = np.full(n, q / C)
steady_ideal = np.linalg.solve(ideal, source)
steady_interface = np.linalg.solve(with_interfaces, source)
rise_ideal = q * L**2 / (8 * k)
rise_interface = rise_ideal + q * L / (2 * h)
close(steady_ideal[middle], rise_ideal, 1e-3)
close(steady_interface[middle], rise_interface, 1e-3)
lag_interface_1d = (np.linalg.solve(with_interfaces, steady_interface)[middle]
                    / steady_interface[middle])

# Time marching with ideal contacts: sudden power and a linear power ramp.
dt = 0.01 * ps
steps = 4000
times = dt * np.arange(steps + 1)
left = np.eye(n) + dt * ideal / 2
propagator = np.linalg.solve(left, np.eye(n) - dt * ideal / 2)
kick = np.linalg.solve(left, dt * source)


def march(power_fraction):
    state = np.zeros(n)
    trace = [0.0]
    for j in range(steps):
        state = propagator @ state + kick * power_fraction((j + 0.5) * dt)
        trace.append(state[middle])
    return np.array(trace) / steady_ideal[middle]


def step_series(t):
    odd = 2 * np.arange(100) + 1
    signs = (-1.0) ** np.arange(100)
    terms = signs / odd**3 * np.exp(-odd**2 * t / tau)
    return 1 - 32 / np.pi**3 * terms.sum()


step = march(lambda t: 1.0)
ramp = march(lambda t: t / times[-1])
for t in (1 * ps, tau, 5 * ps, 10 * ps):
    assert abs(np.interp(t, times, step) - step_series(t)) < 1e-3
lag = 5 * L**2 / (48 * D)
lag_ramp = times[-1] * (1 - ramp[-1])
shortfall = 1 - step
shortfall_area = dt * (shortfall.sum() - (shortfall[0] + shortfall[-1]) / 2)
close(lag_ramp, lag, 3e-3)
close(shortfall_area, lag, 3e-3)
settling = tau * np.log(3200 / np.pi**3)
settling_marched = np.interp(0.99, step, times)
close(settling_marched, settling, 3e-3)


def axis_rise(h_end):
    """Steady midpoint rise on the axis with oxide around the filament."""
    total = 0.0
    for m in range(200):
        x = interface_root(h_end, m)
        kappa = 2 * x / L
        weight = 4 * np.sin(x) / (2 * x + np.sin(2 * x))
        spreading = 1 - kappa * a * k1(kappa * a)
        total += weight * q / (k * kappa**2) * spreading
    return total


def axisymmetric(h_end):
    """Direct solution in radius and half-length: axis rise and delay."""
    cell = 1e-10
    nr, nz = 600, 25
    faces = cell * np.arange(nr + 1)
    rings = np.pi * (faces[1:]**2 - faces[:-1]**2)
    g = k * 2 * np.pi * faces[1:-1] / cell
    diagonal = np.zeros(nr)
    diagonal[:-1] += g
    diagonal[1:] += g
    radial = sparse.diags([-g, diagonal, -g], [-1, 0, 1])
    gz = np.full(nz - 1, k / cell)
    diagonal = np.zeros(nz)
    diagonal[:-1] += gz
    diagonal[1:] += gz
    diagonal[-1] += end_conductance(h_end, cell)
    axial = sparse.diags([-gz, diagonal, -gz], [-1, 0, 1])
    matrix = (sparse.kron(radial, cell * sparse.eye(nz))
              + sparse.kron(sparse.diags(rings), axial)).tocsc()
    volumes = np.repeat(rings * cell, nz)
    radii = np.repeat((faces[1:] + faces[:-1]) / 2, nz)
    solver = splu(matrix)
    rise = solver.solve(q * volumes * (radii < a))
    delayed = solver.solve(C * volumes * rise)
    return rise[0], delayed[0] / rise[0]


spread_ideal = axis_rise(np.inf)
spread_interface = axis_rise(h)
grid_ideal, lag_spread_ideal = axisymmetric(np.inf)
grid_interface, lag_device = axisymmetric(h)
close(grid_ideal, spread_ideal, 3e-3)
close(grid_interface, spread_interface, 3e-3)
assert lag_spread_ideal < lag
assert lag_device < lag_interface_1d

# Finite phonon flight time: Cattaneo equation in nm and ps.
free_path = 3 * D / sound_speed
flight_time = free_path / sound_speed
tau_cattaneo = 2 * flight_time / (1 - np.sqrt(1 - 4 * flight_time / tau))
nodes = 100
dx_nm = L * 1e9 / (nodes + 1)
D_nm = D * 1e6
flight_ps = flight_time / ps
gradient = np.zeros((nodes + 1, nodes))
for i in range(nodes):
    gradient[i, i] = 1 / dx_nm
    gradient[i + 1, i] = -1 / dx_nm
system = np.block([
    [np.zeros((nodes, nodes)), gradient.T],
    [-D_nm / flight_ps * gradient, -np.eye(nodes + 1) / flight_ps]])
slow_rate = -np.linalg.eigvals(system).real.max()
close(ps / slow_rate, tau_cattaneo, 2e-3)

# Electrode surface at the centre of a disc receiving half of the power.
flux = power / 2 / area
electrode_rise = flux * a / k_metal


def kernel(s):
    return -2 / np.sqrt(np.pi) * np.expm1(-1 / (4 * s**2))


s_pulse = np.sqrt(D_metal * pulse) / a
early = quad(kernel, 0, s_pulse, limit=200, points=[0.2, 1, 5])[0]
late = quad(kernel, s_pulse, np.inf)[0]
close(early + late, 1.0, 1e-5)
electrode_tail = a / (2 * np.sqrt(np.pi * D_metal * pulse))
close(late, electrode_tail, 1e-3)

# Electronic heat conduction from the Wiedemann-Franz law.
lorenz = np.pi**2 / 3 * (constants.k / constants.e)**2
sigma = current / voltage * L / area
k_electron = lorenz * sigma * temperature

# The steady approximation must hold for the pulse even with interfaces.
assert tau_h < 0.1 * pulse and lag_device < 0.1 * pulse


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Inputs (material values are rough)")
show("filament length", L * 1e9, "nm")
show("filament diameter", 2 * a * 1e9, "nm")
show("diffusivity", D, "m^2/s")
show("heat capacity per volume", C, "J/(m^3 K)")
show("conductivity k = D C", k, "W/(m K)")
show("interface conductance h", h, "W/(m^2 K)")
show("voltage", voltage, "V")
show("current", current * 1e6, "uA")
show("mean field", voltage / L / 1e8, "MV/cm")
show("pulse length", pulse * 1e9, "ns")
show("edge length", edge / ps, "ps")
show("sound speed", sound_speed, "m/s")
show("electrode conductivity", k_metal, "W/(m K)")
show("electrode diffusivity", D_metal, "m^2/s")
print("Ideal cold contacts, no side loss")
show("bare scale L^2/D", L**2 / D / ps, "ps")
show("relaxation time tau", tau / ps, "ps")
show("tau from eigenvalue", slowest_time(ideal) / ps, "ps")
show("time with one end insulated", 4 * tau / ps, "ps")
show("midpoint fraction reached at tau", step_series(tau), "")
show("time to 99 percent", settling / ps, "ps")
show("time to 99 percent, marched", settling_marched / ps, "ps")
show("midpoint delay, formula", lag / ps, "ps")
show("midpoint delay, marched ramp", lag_ramp / ps, "ps")
show("integrated step shortfall", shortfall_area / ps, "ps")
show("pulse length / tau", pulse / tau, "")
show("mean shortfall over pulse", 100 * lag / pulse, "%", 3)
show("heating per volume q", q, "W/m^3")
show("midpoint rise", rise_ideal, "K")
print("Interfaces and side spreading")
show("h L/(2 k)", h * L / (2 * k), "")
show("root x", interface_root(h), "")
show("relaxation time with interfaces", tau_h / ps, "ps")
show("same with h halved", tau_half_h / ps, "ps")
show("rise with interfaces, no side loss", rise_interface, "K")
show("rise with side loss, ideal contacts", spread_ideal, "K")
show("rise with interfaces and side loss", spread_interface, "K")
show("same rise from 2D grid", grid_interface, "K")
show("delay with interfaces, no side loss", lag_interface_1d / ps, "ps")
show("delay with interfaces and side loss", lag_device / ps, "ps")
show("its mean shortfall over pulse", 100 * lag_device / pulse, "%", 3)
show("its delay / edge length", 100 * lag_device / edge, "%", 3)
print("Other neglected effects")
show("phonon free path", free_path * 1e9, "nm", 3)
show("free path / filament length", free_path / L, "", 3)
show("phonon flight time", flight_time / ps, "ps", 3)
show("relaxation time, Cattaneo", tau_cattaneo / ps, "ps", 3)
show("electrode centre rise", electrode_rise, "K", 3)
show("its unfinished part at pulse end", 100 * electrode_tail, "%", 2)
show("electronic conductivity / k", k_electron / k, "", 2)
print("checks complete")
```

Output:

```
Inputs (material values are rough)
filament length: 5 nm
filament diameter: 5 nm
diffusivity: 1e-06 m^2/s
heat capacity per volume: 1.7e+06 J/(m^3 K)
conductivity k = D C: 1.7 W/(m K)
interface conductance h: 2e+08 W/(m^2 K)
voltage: 1 V
current: 1 uA
mean field: 2 MV/cm
pulse length: 1 ns
edge length: 100 ps
sound speed: 4000 m/s
electrode conductivity: 50 W/(m K)
electrode diffusivity: 2e-05 m^2/s
Ideal cold contacts, no side loss
bare scale L^2/D: 25 ps
relaxation time tau: 2.533 ps
tau from eigenvalue: 2.533 ps
time with one end insulated: 10.13 ps
midpoint fraction reached at tau: 0.6203
time to 99 percent: 11.74 ps
time to 99 percent, marched: 11.75 ps
midpoint delay, formula: 2.604 ps
midpoint delay, marched ramp: 2.604 ps
integrated step shortfall: 2.604 ps
pulse length / tau: 394.8
mean shortfall over pulse: 0.26 %
heating per volume q: 1.019e+19 W/m^3
midpoint rise: 18.72 K
Interfaces and side spreading
h L/(2 k): 0.2941
root x: 0.5171
relaxation time with interfaces: 23.37 ps
same with h halved: 44.6 ps
rise with interfaces, no side loss: 146 K
rise with side loss, ideal contacts: 11.13 K
rise with interfaces and side loss: 26.11 K
same rise from 2D grid: 26.11 K
delay with interfaces, no side loss: 23.4 ps
delay with interfaces and side loss: 7.825 ps
its mean shortfall over pulse: 0.783 %
its delay / edge length: 7.83 %
Other neglected effects
phonon free path: 0.75 nm
free path / filament length: 0.15
phonon flight time: 0.188 ps
relaxation time, Cattaneo: 2.33 ps
electrode centre rise: 1.27 K
its unfinished part at pulse end: 0.5 %
electronic conductivity / k: 0.0011
checks complete
```
